\section{The nesting integral: smearing and mesh}

Energies are measured from the Fermi level $E_F$, the temperature is zero, and all quantities refer to one spin direction and one primitive cell of volume $V$. The symbol $\sum_{\mathbf k}$ means $V(2\pi)^{-3}\int d^3k$ over the Brillouin zone, and likewise for $\mathbf q$. The nesting function of two bands $e$ and $e'$ is
\begin{equation}
\xi(\mathbf q)=\sum_{\mathbf k}\delta(e_{\mathbf k})\,\delta(e'_{\mathbf k+\mathbf q}),
\label{eq:def}
\end{equation}
with $e'=e$ for a single band.

As a model for a nesting study of Cr we assume a body-centred cubic lattice with $a=0.3$ nm and $V=a^3/2$, an electron pocket at the origin and a hole pocket at $\mathbf Q_0=(2\pi/a)(1,0,0)$. With $\mathbf q=\mathbf Q_0+\mathbf p$ and $\beta=\hbar^2/2m$,
\begin{equation}
e_{\mathbf k}=\beta(k^2-k_e^2),\qquad
e'_{\mathbf k+\mathbf q}=-\beta\left(|\mathbf k+\mathbf p|^2-k_h^2\right).
\label{eq:model}
\end{equation}
We assume a mass $m$ of 1 in units of the free-electron mass, and radii $k_e=0.2$ and $k_h=0.24$ in units of $2\pi/a$. The pockets are treated as isolated, so $\mathbf k$ runs over all space. All numbers below belong to this model and not to the metal. We write $p_0=k_h-k_e$ for the mismatch and $v=\hbar k_h/m$ for the larger Fermi speed.

For numerical work take a cubic mesh of spacing $b=2\pi/(na)$, displaced by $b/2$ along each axis, which has $2n^3$ points in the zone. Replacing each delta function by a Gaussian gives
\begin{equation}
\xi_{n,\sigma}=\frac{1}{2n^3}\sum_{\rm mesh}g_\sigma(e_{\mathbf k})\,g_\sigma(e'_{\mathbf k+\mathbf q}),
\qquad
g_\sigma(e)=\frac{\exp(-e^2/2\sigma^2)}{\sqrt{2\pi}\,\sigma}.
\label{eq:mesh}
\end{equation}
We seek the maximum of $\xi$ for $\mathbf p$ along $x$, and tabulate $p=0$ and $p_1=3p_0/2$.

\subsection*{A wrong attempt}

\emph{The reasoning in this subsection is wrong, and so is its conclusion.}

With $\sigma=0.05$ eV, the meshes $n=16$ and $n=24$ give values at $p=0$ that differ by a factor of 1.67. To remove this scatter we increase the smearing alone, to $\sigma=0.3$ eV. We then increase the mesh alone, and find, in eV$^{-2}$:

\begin{center}
\begin{tabular}{cccc}
$n$ & $\sigma/\hbar vb$ & $p=0$ & $p=p_1$\\
\hline
16 & 0.60 & 0.03064 & 0.02745\\
24 & 0.90 & 0.03043 & 0.02738\\
32 & 1.20 & 0.03043 & 0.02738\\
$\infty$ & $\infty$ & 0.03042 & 0.02738
\end{tabular}
\end{center}

The last row is the integral to which the sum converges, Eq.~\eqref{eq:smeared} below. Since the values have settled, we set
\begin{equation}
\xi(\mathbf q)=\lim_{n\to\infty}\xi_{n,\sigma}(\mathbf q)\quad\text{at fixed }\sigma.
\qquad\text{(wrong)}
\label{eq:wrong}
\end{equation}
This limit falls as $p$ grows. We conclude that the nesting is commensurate, with a maximum of 0.0304 eV$^{-2}$ at $\mathbf q=\mathbf Q_0$.

\subsection*{The symptom}

At $p=0$ the two Fermi surfaces in Eq.~\eqref{eq:model} are concentric spheres of different radii. They share no point, so Eq.~\eqref{eq:def} vanishes at the very wave vector where the attempt puts its maximum.

The numbers betray the error as well. Dividing $\sigma$ by 4 changes the last row of the table to 0.00334 eV$^{-2}$ at $p=0$ and 0.0427 eV$^{-2}$ at $p_1$, which reverses their order. The supposedly converged answer depends on a parameter that Eq.~\eqref{eq:def} does not contain.

\subsection*{The faulty line}

The fault is Eq.~\eqref{eq:wrong}. Define the joint density
\begin{equation}
J(E,E')=\sum_{\mathbf k}\delta(e_{\mathbf k}-E)\,\delta(e'_{\mathbf k+\mathbf q}-E'),
\end{equation}
so that $\xi=J(0,0)$. Refining the mesh at fixed $\sigma$ yields instead the average
\begin{equation}
\xi_\sigma=\iint dE\,dE'\,g_\sigma(E)\,g_\sigma(E')\,J(E,E').
\label{eq:average}
\end{equation}
To evaluate it for the model, put $\mathbf K=\mathbf k+\mathbf p/2$, $\bar k^2=(k_e^2+k_h^2)/2$ and $\Delta=\beta(k_h^2-k_e^2)=0.294$ eV. Then
\begin{equation}
g_\sigma(e)\,g_\sigma(e')=\frac{1}{2\pi\sigma^2}
\exp\left[-\frac{\beta^2(K^2+p^2/4-\bar k^2)^2}{\sigma^2}-\frac{(\Delta-2\beta K_xp)^2}{4\sigma^2}\right],
\end{equation}
and integration over the components of $\mathbf K$ perpendicular to $\mathbf p$ gives
\begin{equation}
\xi_\sigma(p)=\frac{V}{32\pi^{5/2}\beta\sigma}\int_{-\infty}^{\infty}dK_x\,
\operatorname{erfc}\left[\frac{\beta(K_x^2+p^2/4-\bar k^2)}{\sigma}\right]
\exp\left[-\frac{(\Delta-2\beta K_xp)^2}{4\sigma^2}\right].
\label{eq:smeared}
\end{equation}
Adding the contributions of $\pm K_x$ turns the exponential into $2\exp[-(\Delta^2+t^2)/4\sigma^2]\cosh(\Delta t/2\sigma^2)$, with $t=2\beta|K_x|p$. Because $\tanh y\le y$ for $y\ge0$, the logarithmic derivative of this factor with respect to $t$ is at most $(t/2\sigma^2)(\Delta^2/2\sigma^2-1)$. The complementary error function also decreases with $p$. Hence $\xi_\sigma$ falls monotonically from $p=0$ whenever
\begin{equation}
\sigma\ge\sigma_c=\Delta/\sqrt2=0.208\ \text{eV}.
\label{eq:threshold}
\end{equation}
The attempt used $\sigma>\sigma_c$, so its commensurate maximum was fixed by the smearing.

\subsection*{The mended derivation}

The two delta functions confine $\mathbf k$ to the curve $C$ on which $e_{\mathbf k}=e'_{\mathbf k+\mathbf q}=0$. Suppose that the bands are smooth and that their gradients are linearly independent on $C$. Near $C$ we can use as coordinates the two energies and the arc length $l$. The unit tangent is parallel to $\nabla e\times\nabla e'$, so $d^3k=de\,de'\,dl/|\nabla e\times\nabla e'|$ and
\begin{equation}
\xi(\mathbf q)=\frac{V}{(2\pi)^3}\oint_C\frac{dl}{|\nabla e_{\mathbf k}\times\nabla e'_{\mathbf k+\mathbf q}|}.
\label{eq:line}
\end{equation}
Under these premises $J$ is continuous at $(0,0)$, and Eq.~\eqref{eq:average} tends to $\xi$ as $\sigma\to0$.

The same continuity connects $\xi$ with the response function. For unit matrix elements and occupations $f$,
\begin{equation}
\chi_0(\mathbf q,\omega)=\sum_{\mathbf k}\frac{f(e_{\mathbf k})-f(e'_{\mathbf k+\mathbf q})}{\hbar\omega+e_{\mathbf k}-e'_{\mathbf k+\mathbf q}+i0}.
\end{equation}
For $\omega>0$ the imaginary part is $-\pi\int_{-\hbar\omega}^0dE\,J(E,E+\hbar\omega)$, and therefore
\begin{equation}
\xi(\mathbf q)=\lim_{\omega\to0^+}\frac{|\operatorname{Im}\chi_0(\mathbf q,\omega)|}{\pi\hbar\omega}.
\end{equation}
Summing Eq.~\eqref{eq:def} over $\mathbf q$ makes $\mathbf k+\mathbf q$ an independent variable. With $N$ and $N'$ the densities of states of the two bands,
\begin{equation}
\sum_{\mathbf q}\xi(\mathbf q)=N(E_F)\,N'(E_F),
\label{eq:sumrule}
\end{equation}
which is $N(E_F)^2$ for a single band.

In the model the spheres intersect for $p_0<p<k_e+k_h$ in a circle of some radius $k_\perp$. On it $|\nabla e\times\nabla e'|=4\beta^2pk_\perp$, and its length is $2\pi k_\perp$. The radius cancels in Eq.~\eqref{eq:line}, leaving
\begin{equation}
\xi(p)=\frac{Vm^2}{4\pi^2\hbar^4p},\qquad p_0<p<k_e+k_h,
\label{eq:result}
\end{equation}
while $\xi=0$ for $p<p_0$ and for $p>k_e+k_h$. Integrating over $\mathbf p$ gives $V^2m^2k_ek_h/(4\pi^4\hbar^4)$, as Eq.~\eqref{eq:sumrule} requires with $N=Vmk_e/(2\pi^2\hbar^2)$ and $N'=Vmk_h/(2\pi^2\hbar^2)$. Since the delta function is even, setting $k_e=k_h=k_F$ and $\mathbf Q_0=0$ gives the free-electron result $\xi=Vm^2/(4\pi^2\hbar^4q)$ per spin for $0<q<2k_F$.

A mesh calculation must thus send $\sigma$ to zero, but it cannot do so at fixed $n$. Equation~\eqref{eq:mesh} would then tend to zero, or diverge as $\sigma^{-2}$ if a mesh point lay on $C$. By Poisson summation, the mesh sum is $\xi_\sigma$ plus Fourier components of the summand at vectors $\mathbf R$ with $R\ge2\pi/b$. For locally linear bands, the component at $\mathbf R=s\nabla e+s'\nabla e'$ carries the weight $w=\exp[-\sigma^2(s^2+s'^2)/2]$. With both gradients at most $\hbar v$ in magnitude, the Cauchy--Schwarz inequality gives $R^2\le2(\hbar v)^2(s^2+s'^2)$, so
\begin{equation}
w\le\exp\left[-\left(\frac{\pi\sigma}{\hbar vb}\right)^2\right].
\label{eq:alias}
\end{equation}
In the first step of the attempt this bound was 0.80 even on the finer mesh, which left the mesh terms uncontrolled. In the last step the mesh terms were removed while the error of $\xi_\sigma$ stayed unchanged. The choice $\sigma=\hbar vb$ holds the bound at $\exp(-\pi^2)$ and lets $\sigma$ decrease as $1/n$.

\subsection*{Size of the error}

Along the sequence $\sigma=\hbar vb$, Eq.~\eqref{eq:smeared} gives the following values in eV$^{-2}$; the last row is the unsmeared result.

\begin{center}
\begin{tabular}{cccc}
$n$ & $\sigma$ (eV) & $p=0$ & $p=p_1$\\
\hline
24 & 0.334 & 0.0285 & 0.0258\\
48 & 0.167 & 0.0322 & 0.0340\\
96 & 0.0836 & 0.0063 & 0.0416\\
192 & 0.0418 & 0 & 0.0465\\
$\infty$ & 0 & 0 & 0.0469
\end{tabular}
\end{center}

On the coarsest of these meshes the direct sum \eqref{eq:mesh} at $p=0$ is 0.0285 eV$^{-2}$, in agreement with the integral. By Eq.~\eqref{eq:threshold}, the maximum of $\xi_\sigma$ cannot leave $\mathbf Q_0$ along this sequence until $n$ exceeds 38.6. At $n=192$ the value at $p_1$ is within 0.8\% of its limit.

According to Eq.~\eqref{eq:result}, $\xi$ approaches its largest value, 0.0703 eV$^{-2}$, as $p\to p_0$ from above. The nesting in the model is therefore displaced from $\mathbf Q_0$, to $q_x=0.96$ and $1.04$ in units of $2\pi/a$. The wrong attempt misplaces the maximum by $p_0=0.838$ nm$^{-1}$, underestimates its height by 57\% and the value at $p_1$ by 42\%, and assigns 0.0304 eV$^{-2}$ to a wave vector at which $\xi$ is zero.